# The Current Plateau in High-Field Oxide Growth Under a Voltage Sweep

**Q:** You sweep the voltage across an anodic oxide film, and you say the current levels off. I doubt it. Ionic current in a strong field rises exponentially with the field. Keep raising the voltage and the current should run away.

**A:** It would if the thickness stayed fixed. But the ionic current builds oxide. Let $d$ be the film thickness, $U$ the voltage across the film and $E=U/d$ its field, taken as uniform. What is constant is the sweep rate $s=dU/dt>0$, not the voltage. Constant electrode-potential offsets are subtracted from $U$, which leaves $s$ unchanged.

**Q:** First justify the exponential. Where does it come from?

**A:** From thermally activated hopping. An ion of charge $q$ sits in a well, with a barrier of height $W$ at a distance $a$ ahead. On the way to the top the field does work $qaE$, so the forward barrier is $W-qaE$. The next well is taken to be equally deep and the same distance $a$ beyond the top. An ion returning from it climbs against the field and faces $W+qaE$. Both hop rates carry a Boltzmann factor at temperature $T$, so the net current density is

$$i=i_0\left(e^{\beta E}-e^{-\beta E}\right),\qquad \beta=\frac{qa}{kT}.$$

The prefactor $i_0$ contains the ion density, the attempt frequency and $e^{-W/kT}$. The backward term is smaller than the forward one by $e^{-2\beta E}$. For $\beta E\gg1$ it can be dropped:

$$i=i_0e^{\beta E}.$$

This assumes that the field shifts the barrier linearly, a point that needs checking later.

**Q:** And how fast does that current thicken the film?

**A:** One mole of oxide has volume $M/\rho$ and needs charge $zF$, where $M$ is the molar mass, $\rho$ the density, $z$ the number of electrons per formula unit and $F$ the Faraday constant. If all the charge goes into oxide that stays on the film,

$$\frac{dd}{dt}=\kappa i,\qquad \kappa=\frac{M}{zF\rho}.$$

Now differentiate $U=Ed$ with the product rule:

$$s=E\frac{dd}{dt}+d\frac{dE}{dt}=\kappa iE+d\frac{dE}{dt}.$$

The ramp is shared between two uses. The first term pays for new oxide at the existing field, the second raises the field. If the current grows until the first term takes the whole ramp, nothing is left to raise the field.

**Q:** "If" is the word I object to. Why should the system settle there rather than overshoot or drift?

**A:** Use thickness as the clock, which is allowed because $dd/dt>0$. Then $dE/dt=\kappa i\,dE/dd$. Insert this and divide by $\kappa i$:

$$d\frac{dE}{dd}=\frac{s}{\kappa i}-E.$$

Multiply by $\beta$, write $x=\beta E$, and use $i=i_0e^x$ and $d\,(d/dd)=d/d\ln d$:

$$\frac{dx}{d\ln d}=\Lambda e^{-x}-x,\qquad \Lambda=\frac{\beta s}{\kappa i_0}.$$

The right side depends on $x$ alone. Its derivative, $-\Lambda e^{-x}-1$, is negative. It equals $\Lambda>0$ at $x=0$ and becomes negative at large $x$, so it has one zero, $x^*$. Below $x^*$ the field rises, and above it the field falls. A solution of this first-order equation cannot cross the constant solution $x=x^*$, so the approach is monotone. Since $i=i_0e^x$, the current does not overshoot either. An overshoot in a measurement would need something outside this model.

**Q:** You have shown attraction as $\ln d$ increases. Does the film thicken without limit, so that the attraction has time to act?

**A:** Yes, while the ramp continues. The field never exceeds the larger of its starting value and $E^*=x^*/\beta$. With $E$ bounded and $U$ growing, $d=U/E$ must grow without bound.

**Q:** Then give me the plateau itself.

**A:** Setting the right side to zero gives

$$x^*e^{x^*}=\Lambda,\qquad x^*=W_0(\Lambda),$$

where $W_0$, the principal Lambert function, is the name for the positive solution of this equation. The current follows from $e^{x^*}=\Lambda/x^*$:

$$i^*=i_0\frac{\Lambda}{x^*}=\frac{\beta s}{\kappa x^*}=\frac{s}{\kappa E^*}.$$

Neither the initial thickness nor the initial voltage appears. The ramp must continue, though. If it stops, $s=0$ and $dx/d\ln d=-x$: the field falls as $1/d$ and the current decays.

**Q:** Put numbers in, for a metal that is really anodized.

**A:** Take zirconium at 298 K, with rough parameters: $qa=1.0$ e nm, $i_0=10^{-10}$ A/cm², and for ZrO₂ $M=123.2$ g/mol, $\rho=5.7$ g/cm³ and $z=4$. Then $\beta=3.894$ cm/MV, which is 38.94 nm/V, and

$$\kappa=\frac{123.2}{4\times 9.649\times10^4\times5.7}=5.60\times10^{-5}\ \mathrm{cm^3/C},$$

or 560 nm of oxide per C/cm². At $s=0.1$ V/s,

$$\Lambda=\frac{38.94\times0.1}{560\times10^{-10}}=6.95\times10^7,\qquad x^*=15.33.$$

You can check the root by taking logarithms: $15.33+\ln15.33=18.06=\ln\Lambda$. Hence

$$E^*=\frac{15.33}{3.894}=3.94\ \mathrm{MV/cm}.$$

In the units of $\kappa$ this field is 0.394 V/nm, so

$$i^*=\frac{0.1}{560\times0.3936}=4.54\times10^{-4}\ \mathrm{A/cm^2}=0.454\ \mathrm{mA/cm^2}.$$

The film grows at $s/E^*=0.254$ nm/s, or 2.54 nm per volt, and is 127 nm thick at 50 V. The dropped backward hops are a fraction $e^{-2x^*}=4.9\times10^{-14}$ of the forward ones.

As a test, the growth equation was integrated in time to 50 V from two starts: 3 nm at zero field, and 5 nm with $\beta E$ one unit above $x^*$. Both final currents agree with the formula to within one part in a million. The numerical output follows this exchange.

**Q:** A plateau reached after hundreds of volts would be useless. How quickly does it form?

**A:** Let $\delta=x-x^*$. Since $\Lambda e^{-x^*}=x^*$,

$$\frac{d\delta}{d\ln d}=x^*\left(e^{-\delta}-1\right)-\delta\approx-(1+x^*)\delta,$$

where the last form uses $e^{-\delta}\approx1-\delta$. Therefore $\delta\propto d^{-(1+x^*)}$. The exponent here is 16.328. The time integration, evaluated between 1.6 and 2.0 times the voltage $E^*d_0$ with $d_0=3$ nm, gives 16.329.

**Q:** That covers small deviations. You start from zero field, where the deviation is enormous.

**A:** Then follow the ratio $y=i/i^*=e^\delta$. Because $dy/d\ln d=y\,d\delta/d\ln d$ and $\delta=\ln y$,

$$\frac{dy}{d\ln d}=x^*(1-y)-y\ln y.$$

Replace the right side by $(1+x^*)(1-y)$. The amount added is $1-y+y\ln y$. For $0<y<1$ it lies between 0 and $1-y$, because $\ln y<0$ and $\ln y>1-1/y$. The relative error in the rate is therefore at most about $1/x^*$, and it vanishes as $y\to1$. With $y\approx0$ at $d=d_0$, integration gives

$$1-y=\left(\frac{d}{d_0}\right)^{-(1+x^*)}.$$

For 99% of the plateau, set $1-y=0.01$:

$$d_{99}=d_0\,100^{1/(1+x^*)}=3.0\times100^{1/16.33}=3.98\ \mathrm{nm}.$$

The full equation can be integrated without the replacement:

$$\ln\frac{d_{99}}{d_0}=\int_0^{x^*+\ln0.99}\frac{dx}{\Lambda e^{-x}-x}.$$

This gives 3.99 nm. The short estimate is slightly low because the added term speeds up the approach.

In voltage, the unthickened film would reach $E^*$ at $E^*d_0=1.18$ V. The ionic current is at 99% of its plateau by 1.57 V. From this 3 nm start, about one nanometre of new oxide is enough. A thicker starting film needs proportionally more.

**Q:** Now the claim that the plateau is proportional to sweep rate. Your formula has $E^*$ in the denominator, and $E^*$ depends on $s$.

**A:** So the proportionality is approximate. Take the logarithm of the plateau condition, $x^*+\ln x^*=\ln\Lambda$, and vary $s$ with temperature and material parameters fixed:

$$\left(1+\frac1{x^*}\right)dx^*=d\ln s.$$

Since $\ln i^*=\ln i_0+x^*$,

$$\frac{d\ln i^*}{d\ln s}=\frac{x^*}{1+x^*},\qquad \frac{dE^*}{d\ln s}=\frac1\beta\,\frac{x^*}{1+x^*}.$$

The exponent is close to one when $x^*\gg1$. In the example it is $15.33/16.33=0.939$, and integrated sweeps at slightly different rates give the same value. With everything but the rate held fixed:

- at 0.01 V/s: 0.0528 mA/cm² and 3.38 MV/cm;
- at 0.1 V/s: 0.454 mA/cm² and 3.94 MV/cm;
- at 1 V/s: 3.97 mA/cm² and 4.49 MV/cm.

A hundredfold increase in rate raises the field by a factor 1.328. From $i^*=s/(\kappa E^*)$, the current rises by $100/1.328=75.3$.

**Q:** Why call the field variation logarithmic? The Lambert function is not a logarithm.

**A:** For large $\Lambda$ it grows almost like a logarithm. Rewrite the condition as $x^*=\ln\Lambda-\ln x^*$ and put the leading estimate $x^*\approx\ln\Lambda$ into the last term:

$$x^*\approx\ln\Lambda-\ln\ln\Lambda.$$

This gives 15.16 here, about 1% below 15.33. Near 0.1 V/s the local slope corresponds to 0.555 MV/cm per tenfold change in rate. This variation is between sweeps. Within one sweep the plateau field is constant.

**Q:** What happens at very slow sweeps? Does the near proportionality survive?

**A:** No. When $x^*$ is small, backward hops matter and the net law becomes $i=2i_0\sinh x\approx2i_0\beta E$. The plateau condition $s=\kappa iE$ then gives

$$E^*=\sqrt{\frac{s}{2\kappa i_0\beta}},\qquad i^*=2i_0\beta E^*=\sqrt{\frac{2i_0\beta s}{\kappa}}.$$

The current would follow the square root of the rate. For the example, though, $\Lambda=1$ requires $s=0.1/(6.95\times10^7)\approx1.4\times10^{-9}$ V/s. With the dissolution rate assumed below, dissolution matters long before that.

Suppose oxide dissolves at a constant rate $r$. Then $dd/dt=\kappa i-r$, and a constant field requires $s=E(\kappa i-r)$, so

$$i=\frac{s}{\kappa E}+\frac r\kappa.$$

As $s\to0$ the current tends to $r/\kappa$, not to zero. For an assumed $r=0.001$ nm/s the plateau current rises by 0.37% at 0.1 V/s and by 3.15% at 0.01 V/s. Each figure includes the small rise in field needed to carry the extra current.

**Q:** Your result leans on a strictly exponential law. Real barriers are rounded, and their tops move when the field tilts them.

**A:** Then let $i(E)$ be any rising law and define $n=d\ln i/d\ln E$. From $s=\kappa Ei$,

$$d\ln s=d\ln E+d\ln i=\left(\frac1n+1\right)d\ln i,$$

so the local exponent is $n/(1+n)$. The exponential law has $n=x$. The linear law has $n=1$ and returns the square root above.

For a rounded barrier, take the potential energy

$$V(z)=-\frac W2\cos\frac{\pi z}{a}-qEz.$$

Setting $dV/dz=0$ gives $\sin(\pi z/a)=f$ with $f=2qaE/(\pi W)$. For $f<1$ the minimum is at $z_1=(a/\pi)\arcsin f$ and the top at $z_2=a-z_1$. The cosine is $\sqrt{1-f^2}$ at the first and $-\sqrt{1-f^2}$ at the second, so the barrier is

$$B=V(z_2)-V(z_1)=W\sqrt{1-f^2}-qE(a-2z_1).$$

Since $2qEz_1=(2qaE/\pi)\arcsin f=Wf\arcsin f$,

$$B=W\left(\sqrt{1-f^2}+f\arcsin f\right)-qaE.$$

For small $f$ the bracket is $1+f^2/2$. The field therefore lowers the barrier by less than $qaE$.

**Q:** How much does that change the plateau?

**A:** The derivative of the bracket with respect to $f$ is $\arcsin f$, because the two terms in $f/\sqrt{1-f^2}$ cancel. With $W\,df/dE=2qa/\pi$ and $i=i_0e^{(W-B)/kT}$,

$$n=-\frac{E}{kT}\frac{dB}{dE}=\beta E\left(1-\frac2\pi\arcsin f\right).$$

Take a rough $W=1.15$ eV and keep $i_0$ and $qa$ fixed. Solving $s=\kappa Ei(E)$ at 0.1 V/s gives a field of 4.235 MV/cm and a current of 0.422 mA/cm², which is 7% below the linear-barrier value. The local exponent is 0.933 instead of 0.939. The plateau and its near proportionality survive, while the absolute current moves more.

**Q:** Here is another objection. The film is a capacitor of capacitance $C=\varepsilon/d$ per area, and its voltage keeps rising. Surely you must add a charging current $Cs$ to the plateau.

**A:** The capacitance is falling as well. The charge per area is $CU=\varepsilon E$, so the charging current is

$$\frac{d(CU)}{dt}=Cs+U\frac{dC}{dt}.$$

On the plateau $dd/dt=s/E$, hence $dC/dt=-\varepsilon s/(Ed^2)$. With $U=Ed$ the second term is $-\varepsilon s/d=-Cs$, and the sum vanishes. Before growth begins, $d$ is fixed and the charging current is $\varepsilon s/d_0$. For relative permittivity 22 and 3 nm it is 0.65 µA/cm², about 0.14% of the plateau.

**Q:** But a potentiostat controls the cell voltage, not the film voltage. There is resistance in series.

**A:** Let $R$ be a constant resistance for unit area, and ramp the total voltage $Ed+Ri$ at rate $s$. Since $di/dt=\beta i\,dE/dt$,

$$s=\kappa iE+(d+R\beta i)\frac{dE}{dt}.$$

The bracket is positive. The field therefore still rises when $\kappa iE<s$ and falls when $\kappa iE>s$, towards the same plateau. The resistance slows the transient and shifts the voltage. At a rough 20 Ω cm² the shift is 9 mV.

**Q:** Then set the model beside real zirconium. Which assumption would you defend least?

**A:** Anodic films on zirconium grow by roughly 2 to 3 nm per volt, and the parameters were chosen to lie in that regime, so the 2.54 nm/V is no prediction. The value $qa=1.0$ e nm is an effective one. For an oxygen ion of charge magnitude $2e$ it would mean $a=0.5$ nm, nearly four times half the spacing of about 0.26 nm between neighbouring oxygen sites.

The assumption I trust least is the uniform field. By Gauss's law, a net charge density $en$ changes the field across the film by $end/\varepsilon$. At 127 nm, $n=3.8\times10^{16}$ cm⁻³ already gives a 1% change. Through the exponential, 1% in field is 17% in $e^{\beta E}$. The model does not supply the net density, but its parameters imply many mobile ions. Writing $i_0=2qa\,n_{\rm ion}\nu e^{-W/kT}$ with $W=1.15$ eV and an attempt frequency $\nu=10^{13}$ s⁻¹ gives $n_{\rm ion}\approx9\times10^{21}$ cm⁻³. The uniform field therefore holds only if their charge is compensated to a few parts in a million. If the space charge is appreciable, the field and current can drift as the film thickens.

**Q:** And heat, electron leakage, breakdown?

**A:** At 50 V the heat is $0.4536\times50=22.7$ mW/cm². With a rough heat-transfer coefficient of 0.05 W/(cm² K), the film warms by 0.45 K. Held at that temperature, it would have a plateau current 0.28% higher. During the ramp the heating grows with the voltage, so the field keeps falling slightly. Then $d\,dE/dt$ is negative, more than the whole ramp goes into new oxide, and the rise at 50 V is about 0.5%. A bath 10 K warmer would raise the plateau current by 6.4%, with $W=1.15$ eV and the sweep rate held fixed. Hopping is then easier, so $E^*$ is lower and each volt needs more oxide.

Once the film voltage exceeds $\phi/e$, electrons tunnel through a triangular barrier of height $\phi$, and the wave-function decay gives the exponent

$$2\int_0^{\phi/eE}\frac{\sqrt{2m(\phi-eEz)}}{\hbar}\,dz=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar eE}.$$

With the zero-temperature Fowler–Nordheim prefactor, an assumed $\phi=2.0$ eV and half the free-electron mass, this gives $2.0\times10^{-8}$ A/cm², or $4\times10^{-5}$ of the plateau. The exponent makes the estimate sensitive to the barrier: at 1.79 eV the same formula already gives a share of 1%. The thermal spread of electron energies and the image force, both left out here, raise the current further: at 298 K by a factor of about 2.4, and with an image force screened by an optical permittivity of 4.6 by about 14 in all. The share at 2.0 eV is then $6\times10^{-4}$, and the 1% barrier moves to about 1.89 eV. Conduction through defects is not included.

At film voltages below $\phi/e$ the barrier is a trapezoid as wide as the film, and the triangular formula does not apply. Through a film of only 3 nm, direct tunnelling can then exceed the ionic current before the plateau forms, if the electrolyte supplies electrons as freely as a metal would. These electrons build no oxide, so the ionic transient found earlier stands, but the measured current need not follow it.

Breakdown leaves less room. The plateau field is 0.79 of a rough 5 MV/cm breakdown field, and at 1 V/s it is $4.49/5=0.90$. With the rounded barrier the two ratios become 0.85 and 0.98, so at 1 V/s almost no margin is left. The final voltage is a third of a rough 150 V sparking limit. Faster sweeps raise the field slowly, but here they start close to that limit. Once sparking or electronic current takes a substantial share, the measured current no longer counts oxide growth, and $i^*=s/(\kappa E^*)$ cannot be read from it.

## Table of computed values

```
Temperature: 298 K
Activation dipole (rough): 1.0 e nm
Zero-field barrier (rough): 1.15 eV
Prefactor i0 (rough): 1e-10 A/cm2
Oxide molar mass: 123.2 g/mol; density (rough): 5.7 g/cm3
Electrons per ZrO2: 4; rel. permittivity: 22
Start thickness: 3.0 nm; sweep: 0.1 V/s; end: 50 V
beta: 3.894 cm/MV
kappa: 560.0 nm per (C/cm2)
Lambda: 6.953e+07; ln Lambda: 18.057
x* = beta E*: 15.328; ln L - ln ln L: 15.164
Rate 0.01 V/s: current 0.0528 mA/cm2, field 3.384 MV/cm
Rate 0.1 V/s: current 0.4536 mA/cm2, field 3.936 MV/cm
Rate 1.0 V/s: current 3.9739 mA/cm2, field 4.493 MV/cm
Rate x100: current x75.30, field x1.328
Local exponent, integrated sweeps: 0.93875
Local exponent, formula: 0.93875
Field rise per tenfold rate (local slope): 0.555 MV/cm
Growth rate on plateau: 0.2541 nm/s
Thickness per volt: 2.541 nm/V
Thickness at end of sweep: 127.0 nm
Onset voltage E* d0: 1.181 V
99% of plateau: at 1.568 V, thickness 3.987 nm
99% thickness, short estimate: 3.978 nm
Decay exponent: integrated 16.329, formula 16.328
Displacement current before onset: 0.649 uA/cm2
Cosine barrier: field 4.235 MV/cm, current 0.4217 mA/cm2
Cosine barrier: current change -7.05 %, exponent 0.9334
Backward/forward hop ratio: 4.9e-14
Dissolution rate (rough): 0.001 nm/s
Dissolution, 0.01 V/s: plateau current +3.15 %
Dissolution, 0.1 V/s: plateau current +0.37 %
Heat at end of sweep: 22.7 mW/cm2
Heat transfer (rough): 0.05 W/(cm2 K); rise 0.45 K
Current change from this heating: +0.28 %
Current change for +10 K: +6.42 %
Ohmic drop at 20 ohm cm2 (rough): 9.1 mV
Tunnelling barrier, mass (rough): 2.0 eV, 0.5 m_e
Tunnelling current: 2.0e-08 A/cm2; share of plateau 4.4e-05
Barrier where tunnelling is 1% of plateau: 1.79 eV
Net charge density for 1% field change: 3.8e+16 e/cm3
Field / breakdown field (5 MV/cm, rough): 0.79
End voltage / sparking voltage (150 V, rough): 0.33
```
